# The Zerbst Plot: Generation Lifetime from Slope, Generation Velocity from Intercept, part 1

(Sections cited here and not found follow in the second part.)

## From the capacitance transient to a straight line

A silicon capacitor with a generation lifetime of 20 µs can take several minutes to settle after a voltage step. If the settling time were read as the lifetime, the answer would be wrong by seven orders of magnitude. Dividing by a fixed factor does not cure this, because the rate of settling changes as the depletion region shrinks, and because two kinds of generation drive it: one proportional to a width that varies, and one independent of that width. A single time constant cannot separate them. The Zerbst plot can, within a stated model of generation.

### The capacitor after the step

Take a uniformly doped p-type substrate with acceptor density $N$, covered by a dielectric and a gate. At $t=0$ the gate is stepped to a positive voltage and then held there. Let $V$ be this voltage measured from flat band, so that the work-function difference and any constant dielectric charge are already included. All charges and capacitances are per unit gate area.

The step repels holes at once, leaving ionized acceptors of charge density $-qN$ over a depth $W$, where $q>0$ is the elementary charge. In equilibrium there would also be an electron inversion layer at the interface, but its electrons must first be generated. Until they are, $W$ exceeds its equilibrium value. This is deep depletion. Let $Q_n\ge 0$ be the magnitude of the inversion charge.

The depletion approximation sets the hole density to zero for $0<z<W$ and makes the silicon neutral beyond, with $z$ measured from the interface. The potential $\psi$ then obeys $d^2\psi/dz^2=qN/\varepsilon$, where $\varepsilon$ is the permittivity of silicon. Both $\psi$ and its derivative vanish at $z=W$. Integrating twice gives

$$\psi(z)=\frac{qN}{2\varepsilon}(W-z)^2 ,\qquad \psi(0)=\frac{qNW^2}{2\varepsilon}. \tag{1}$$

The inversion electrons are treated as a sheet of zero thickness, which adds no voltage drop in the silicon. The gate carries the opposite of all charge in the silicon, $Q_G=Q_n+qNW$. With $C_{ox}$ the capacitance of the whole dielectric stack, the drop across the stack is $Q_G/C_{ox}$, and

$$V=\frac{Q_n+qNW}{C_{ox}}+\frac{qNW^2}{2\varepsilon}. \tag{2}$$

### Reading the width from the capacitance

The capacitance is measured with a small signal whose period is far too short for generation to change $Q_n$. The holes at the depletion edge do follow it. The gate charge therefore changes by $\delta Q_G=qN\,\delta W$, and Eq. (2) at fixed $Q_n$ gives

$$\delta V=\left(\frac{1}{C_{ox}}+\frac{W}{\varepsilon}\right)qN\,\delta W .$$

Since $C=\delta Q_G/\delta V$,

$$\frac1C=\frac1{C_{ox}}+\frac W\varepsilon,\qquad \frac{C_{ox}}{C}=1+\frac{C_{ox}W}{\varepsilon}. \tag{3}$$

These are two capacitors in series. A measured $C(t)$ is thus a record of $W(t)$, and as $W$ shrinks, $C$ rises.

### Counting the electrons

The next step converts the motion of the depletion edge into a rate of electron collection. Differentiate Eq. (2) with respect to time. The gate voltage is constant, so the left side vanishes:

$$0=\frac{1}{C_{ox}}\frac{dQ_n}{dt}+qN\left(\frac1{C_{ox}}+\frac W\varepsilon\right)\frac{dW}{dt}.$$

The bracket is $1/C$ by Eq. (3). Multiplying by $C_{ox}$ and solving,

$$\frac{dQ_n}{dt}=-qN\,\frac{C_{ox}}{C}\,\frac{dW}{dt}. \tag{4}$$

The minus sign says that the depletion region shrinks while the inversion layer fills. The factor $C_{ox}/C$ says how many electrons must be collected for each acceptor that is neutralized. It is larger than one because the voltage is fixed, not the gate charge: as electrons arrive, the gate draws further positive charge from the supply, and most of the new electrons balance that charge.

To write Eq. (4) in terms of the measured quantity, differentiate the second form of Eq. (3):

$$\frac{d}{dt}\left(\frac{C_{ox}}C\right)=\frac{C_{ox}}{\varepsilon}\frac{dW}{dt}
\quad\Rightarrow\quad
\frac{dW}{dt}=\frac{\varepsilon}{C_{ox}}\frac{d}{dt}\left(\frac{C_{ox}}C\right).$$

Insert this in Eq. (4) and use $y\,dy/dt=\tfrac12\,d(y^2)/dt$ with $y=C_{ox}/C$:

$$\frac{dQ_n}{dt}=-\frac{qN\varepsilon}{2C_{ox}}\frac{d}{dt}\left(\frac{C_{ox}}{C}\right)^2. \tag{5}$$

This is why the square of the inverse capacitance appears in the plot. No assumption about the source of the electrons has entered so far.

### The generation rate

Bulk generation proceeds through defect levels in the gap. Consider the simplest case, a level at the intrinsic Fermi level with equal capture times $\tau_0$ for electrons and holes. Let $f$ be the fraction of defects holding an electron, and $n$, $p$ the free densities. Electrons are captured at the rate $n(1-f)/\tau_0$. In equilibrium with $n=p=n_i$, where $n_i$ is the intrinsic density, the level is half full, and capture must balance emission; emission therefore has the rate $n_if/\tau_0$. The same argument for holes gives capture $pf/\tau_0$ and emission $n_i(1-f)/\tau_0$.

In a steady state the net emission rates of electrons and holes are equal:

$$n_if-n(1-f)=n_i(1-f)-pf
\quad\Rightarrow\quad
f=\frac{n+n_i}{n+p+2n_i}.$$

The net generation rate is $U=[(n+n_i)f-n]/\tau_0$. Over the common denominator the numerator is $(n+n_i)^2-n(n+p+2n_i)=n_i^2-np$, so that

$$U=\frac{n_i^2-np}{\tau_0\,(n+p+2n_i)} . \tag{6}$$

Where both carriers have been swept out, $n,p\ll n_i$, this becomes

$$U=\frac{n_i}{\tau_g},\qquad \tau_g=2\tau_0 . \tag{7}$$

Equation (7) defines the generation lifetime $\tau_g$. It describes emission from defects in an empty region, which is a different process from recombination in neutral silicon. For other defect levels or unequal capture times, the relation between $\tau_g$ and the capture times changes.

The electrons of the generated pairs drift to the interface and the holes to the substrate. If Eq. (7) held over all of $W$, generation would continue at equilibrium, which is impossible. To estimate the width at the end of the transient, take the silicon potential drop as $2\phi_B$, where

$$\phi_B=V_T\ln\frac{N}{n_i},\qquad V_T=\frac{kT}{q}.$$

At that bending the surface electron density equals $N$. In the fuller classical model of the second half, the drop at the end is larger, 0.92 V against 0.63 V in the example below, but much of the excess falls across the thin electron layer. The width inferred from that model's final capacitance is only 3% above the estimate. Equation (1) gives for this estimate

$$W_F^2=\frac{4\varepsilon\phi_B}{qN}. \tag{8}$$

The simplest generating width that vanishes at the end is $W-W_F$. It is an approximation, whose cost is found in the second half. Let all generation that does not depend on $W$ be written $n_iS$ per unit area, with $S$ a velocity. With no leakage through the gate,

$$\frac{dQ_n}{dt}=qn_i\left(\frac{W-W_F}{\tau_g}+S\right). \tag{9}$$

### The Zerbst line

Solve Eq. (5) for the derivative of the square and insert Eq. (9):

$$-\frac{d}{dt}\left(\frac{C_{ox}}C\right)^2=\frac{2n_iC_{ox}}{N\varepsilon}\left(\frac{W-W_F}{\tau_g}+S\right).$$

Let $C_F$ be the final capacitance. Subtracting Eq. (3) at the end from Eq. (3) at time $t$ removes $C_{ox}$:

$$W-W_F=\varepsilon\left(\frac1C-\frac1{C_F}\right)=\frac{\varepsilon}{C_F}\left(\frac{C_F}{C}-1\right). \tag{10}$$

Hence

$$-\frac{d}{dt}\left(\frac{C_{ox}}C\right)^2=
\frac{2n_iC_{ox}}{N\tau_gC_F}\left(\frac{C_F}{C}-1\right)+\frac{2n_iC_{ox}S}{\varepsilon N}. \tag{11}$$

Plotting the left side against $C_F/C-1$ gives a line of slope $m$ and intercept $b$, from which

$$\tau_g=\frac{2n_iC_{ox}}{NC_Fm},\qquad S=\frac{\varepsilon Nb}{2n_iC_{ox}}. \tag{12}$$

Time runs from right to left on this plot. Both $m$ and $b$ have the unit 1/s.

Equation (12) also shows which calibration errors matter. An error in gate area multiplies $C$, $C_F$ and $C_{ox}$ by one factor; both axes and $\tau_g$ are unchanged if $N$ is known separately, while $S$ is not. An error in $n_i/N$ changes $\tau_g$ and $S$ in opposite directions, and their product $S\tau_g=\varepsilon b/(C_Fm)$ is free of it.

An error in $C_F$ acts differently. Suppose a value $C_F'$ is used, with corresponding width $W_F'$. The rate in Eq. (9) can be regrouped as

$$\frac{W-W_F'}{\tau_g}+\left(S+\frac{W_F'-W_F}{\tau_g}\right). \tag{13}$$

The lifetime survives, but the apparent velocity is shifted.

### The duration of the transient

Equating Eqs. (4) and (9) gives

$$dt=-\frac{N\tau_g}{n_i}\,\frac{1+W/\ell}{W-W_F+S\tau_g}\,dW,\qquad \ell=\frac{\varepsilon}{C_{ox}}.$$

The length $\ell$ is the silicon thickness having the capacitance of the dielectric. Put $u=W-W_F+S\tau_g$, so $W=u+W_F-S\tau_g$. The fraction splits into $1/\ell$ plus $[1+(W_F-S\tau_g)/\ell]/u$. Integrating from the initial width $W_0$ down to $W$,

$$t=\frac{N\tau_g}{n_i}\left[\frac{W_0-W}{\ell}+\left(1+\frac{W_F-S\tau_g}{\ell}\right)\ln\frac{W_0-W_F+S\tau_g}{W-W_F+S\tau_g}\right]. \tag{14}$$

The lifetime is thus stretched first by $N/n_i$, since acceptors far outnumber intrinsic carriers, and again by the charge demanded by the dielectric. For $S=0$ the logarithm diverges as $W\to W_F$: equilibrium is approached without being reached in finite time. For $S>0$ the model reaches $W_F$ in finite time with generation still running. That is unphysical, so the line must fail near its left end. The intercept is an extrapolation from data taken before this happens.

### A worked line

Let the stack be 30 nm of HfO$_2$ on 1 nm of SiO$_2$, with relative permittivities 20 and 3.9. The SiO$_2$ thickness of equal capacitance is $1+30(3.9/20)=6.85$ nm. Take $T=300$ K, $N=2\times10^{15}$ cm$^{-3}$, $n_i=10^{10}$ cm$^{-3}$, $V=3$ V, $\tau_g=20$ µs and $S=1$ cm/s. The model gives $C_{ox}=504.11$, $C(0)=7.437$ and $C_F=15.712$ nF/cm². The width falls from $W_0=1.3724$ µm to $W_F=0.6388$ µm. From Eq. (3),

$$\ell=\frac{W_0}{C_{ox}/C(0)-1}=\frac{1.3724\ \text{µm}}{67.78-1}=0.02055\ \text{µm}.$$

With the electrons treated as a thin sheet, therefore, about 68 of them are collected per neutralized acceptor at the start.

A transient was computed from Eqs. (2) and (9), and its capacitance was differentiated numerically. Two of its points are $(0.9727,\,20.4703\ \text{s}^{-1})$ at 27 s and $(0.0914,\,6.3323\ \text{s}^{-1})$ at 245 s. They give

$$m=\frac{20.4703-6.3323}{0.9727-0.0914}=16.04\ \text{s}^{-1},$$

$$b=6.3323-0.0914\times16.04=4.87\ \text{s}^{-1}.$$

With $2n_i/N=10^{-5}$ and $C_{ox}/C_F=32.08$, Eq. (12) yields

$$\tau_g=\frac{10^{-5}\times32.08}{16.04\ \text{s}^{-1}}=2.00\times10^{-5}\ \text{s}=20.0\ \text{µs},$$

$$S=(2.055\times10^{-6}\ \text{cm})(10^5)(4.87\ \text{s}^{-1})=1.00\ \text{cm/s}=0.0100\ \text{m/s}.$$

The inputs are recovered. This tests the algebra from Eq. (2) to Eq. (12), not the generation law (9), which was built into the transient.

For the time to reach $W=1.02W_F=0.6516$ µm, $N\tau_g/n_i=4$ s and $S\tau_g=0.2$ µm. The first term in the bracket of Eq. (14) is $0.7208/0.02055=35.08$. The second is $(1+0.4388/0.02055)\ln(0.9336/0.2128)=33.05$. Thus $t=4\times68.13=272.5$ s, in agreement with the integrated transient, 272.5 s.

Finally, if $C_F$ is read 1% too high, $\varepsilon/C_F=\ell C_{ox}/C_F=0.659$ µm falls by 0.0065 µm. Equation (13) lowers $S$ by $0.0065\ \text{µm}/20\ \text{µs}=0.033$ cm/s. The refitted line gives 0.967 cm/s and an unchanged lifetime.

## What the slope and intercept measure

The first half treated a p-type capacitor of doping $N$ held at voltage $V$ above flat band. Its depletion width $W$ shrinks to $W_F$ as inversion charge $Q_n$ builds up, and its high-frequency capacitance $C$ rises to $C_F$. The symbols $C_{ox}$, $\varepsilon$, $n_i$ and $V_T=kT/q$ denote the dielectric capacitance, silicon permittivity, intrinsic density and thermal voltage; $\ell=\varepsilon/C_{ox}$, and $\phi_B=V_T\ln(N/n_i)$. The charge relation (5) and the generation law (9) together gave the line (11), with lifetime $\tau_g$ from the slope and width-independent velocity $S$ from the intercept. The question now is how closely real generation follows Eq. (9), and what physical processes $S$ contains.

### Where the pairs are generated

During relaxation, electrons in the inversion layer and holes in the substrate are each nearly in equilibrium among themselves, but not with each other. Let their quasi-Fermi levels differ by $qv$, with each level taken as flat across the depletion region. With $\psi=0$ in the neutral substrate,

$$p=Ne^{-\psi/V_T},\qquad n=\frac{n_i^2}{N}e^{(\psi-v)/V_T},\qquad np=n_i^2e^{-v/V_T}. \tag{15}$$

When $v\gg V_T$, the product $np$ in the numerator of Eq. (6) is negligible, and

$$U=\frac{n_i}{\tau_g}\,\frac{2n_i}{n+p+2n_i}. \tag{16}$$

Generation is suppressed near the substrate by holes and near the interface by electrons. It falls to half its full value where $p=2n_i$ on one side and $n=2n_i$ on the other. By Eq. (15) these edges lie at

$$\psi_1=\phi_B-V_T\ln2,\qquad \psi_2=v+\phi_B+V_T\ln2. \tag{17}$$

To see the main behaviour, drop the small terms in $V_T\ln2$. By Eq. (1), the distance of a potential $\psi$ from the substrate edge is $\sqrt{2\varepsilon\psi/(qN)}$. In the spirit of Eq. (8), the potential just below the electron layer is taken as $v+2\phi_B$, so $W^2=2\varepsilon(v+2\phi_B)/(qN)$. Equation (8) gives $2\varepsilon\phi_B/(qN)=W_F^2/2$. The two edges are therefore at distances $W_F/\sqrt2$ and $\sqrt{W^2-W_F^2/2}$, and the generating width is

$$W_g=\sqrt{W^2-\tfrac12W_F^2}-\frac{W_F}{\sqrt2}. \tag{18}$$

It vanishes at $W=W_F$, as it must. Its derivative is

$$\frac{dW_g}{dW}=\frac{W}{\sqrt{W^2-W_F^2/2}}>1. \tag{19}$$

This falls from $\sqrt2$ at $W_F$ towards 1 at large $W$. Very close to equilibrium, where $v$ is no longer large compared with $V_T$, Eq. (18) fails and the true rise is steeper still. The true generation rate thus rises faster with $W$ than Eq. (9) assumes. A straight line fitted to it has too large a slope and gives too short a lifetime. Far out, $W\gg W_F$, Eq. (18) tends to $W-W_F/\sqrt2$, which exceeds $W-W_F$ by $0.29W_F$. A line fitted there would show a false velocity of $0.29W_F/\tau_g$, with no width-independent generation present. The example does not reach this limit: at its initial width of $2.15W_F$, the tangent to Eq. (18) gives a false velocity of 0.34 cm/s. Closer to equilibrium the false intercept is smaller, since the curve must pass through the origin.

The Zerbst line yields the lifetime and the width-independent velocity if the generating width is $W-W_F$, but the true generation rate rises faster with $W$, so a fitted line gives too short a lifetime and can show a false velocity. It remains to find the size of these errors in a fuller computation, the effect of the electron layer's thickness, and what the intercept contains in a real capacitor, including the influence of leakage and field.
